# Why the Equal-Time Keldysh Function Is Not the Hartree Density

## The argument under review

The argument concerns a quantum dot with one spin-degenerate level between two leads. Electrons of opposite spin repel through $Un_\uparrow n_\downarrow$, treated in the Hartree approximation. The reasoning runs as follows:

> The Keldysh function $G^K$ carries the information about occupation. The density is therefore its equal-time value, $-iG^K(t,t)$. The Hartree term moves the level from $\varepsilon$ to $E=\varepsilon+U[-iG^K(t,t)]$, and this equation is solved self-consistently with the leads attached.

The first sentence is acceptable. The second needs to be checked against an empty level, for which a density must vanish. I carry out that check, derive the Hartree shift without assuming its form, and then follow the consequences for the dot. Formulas use $\hbar=1$.

## What the equal-time function contains

Let $d$ annihilate an electron of one spin in the level, and let $n=\langle d^\dagger d\rangle$. The conventions are

$$G^<(t,t')=i\langle d^\dagger(t')d(t)\rangle,\qquad G^>(t,t')=-i\langle d(t)d^\dagger(t')\rangle,$$

and $G^K=G^>+G^<$. At equal times $dd^\dagger=1-d^\dagger d$, so $G^<=in$ and $G^>=-i(1-n)$. Adding them gives

$$G^K(t,t)=-i(1-n)+in=i(2n-1),\qquad -iG^K(t,t)=2n-1 .$$

An empty level gives $-1$, a half-filled one $0$, a full one $+1$. The quantity is the occupation minus the vacancy. Only the anticommutator was used, so the result holds in any state, with or without interactions.

The missing constant sits in the other two Green functions,

$$G^R(t,t')=\theta(t-t')(G^>-G^<),\qquad G^A(t,t')=-\theta(t'-t)(G^>-G^<).$$

Since the two step functions add to one, $G^R-G^A=G^>-G^<$. Subtracting this from $G^K$ leaves $2G^<$:

$$G^<=\tfrac12\left(G^K-G^R+G^A\right).$$

At equal times $G^>-G^<=-i(1-n)-in=-i$. Therefore $G^<(t,t)=\tfrac12[G^K(t,t)+i]$, and

$$n=-iG^<(t,t)=\tfrac12\left[1-iG^K(t,t)\right].$$

The argument thus omits both a factor $1/2$ and an additive $1/2$.

## Which quantity belongs in the Hartree term

One could still ask whether the Hartree term wants the density at all. The equation of motion decides. Take

$$H=\varepsilon\sum_\sigma n_\sigma+Un_\uparrow n_\downarrow+\sum_{k\sigma}\left[\omega_kc^\dagger_{k\sigma}c_{k\sigma}+t_k(c^\dagger_{k\sigma}d_\sigma+d^\dagger_\sigma c_{k\sigma})\right],$$

with real $t_k$. From $[d_\uparrow,n_\uparrow]=d_\uparrow$,

$$i\dot d_\uparrow=[d_\uparrow,H]=\varepsilon d_\uparrow+\sum_kt_kc_{k\uparrow}+Ud_\uparrow n_\downarrow .$$

Now take the anticommutator with $d_\uparrow^\dagger$ at the same time. The first term gives $\varepsilon$. The second vanishes, because $c_{k\uparrow}$ and $d^\dagger_\uparrow$ anticommute. In the third, $n_\downarrow$ commutes with $d_\uparrow^\dagger$ and can be taken outside. Hence

$$i\frac{d}{d\tau}\left\langle\{d_\uparrow(t+\tau),d^\dagger_\uparrow(t)\}\right\rangle_{\tau=0}=\varepsilon+U\langle n_\downarrow\rangle .$$

This is the mean energy of the spectral function, and no approximation has been made. A mean-field level reproduces it if its shift is $U\langle n_\downarrow\rangle$, with the density of the opposite spin.

I tested this by exact diagonalization of a cluster: the interacting site ($\varepsilon=0.2$ meV, $U=1$ meV) coupled to two bath sites. It was prepared in a spin-polarized thermal state of another Hamiltonian and then evolved, so that the state was not stationary. The measured slope gave a shift of $+0.1433$ meV, with $n_\downarrow=0.1433$. The proposed rule gives $-0.7134$ meV.

A second route uses weak interaction in thermal equilibrium. With $\delta n_\sigma=n_\sigma-\langle n_\sigma\rangle_0$,

$$n_\uparrow n_\downarrow=n_\uparrow\langle n_\downarrow\rangle_0+n_\downarrow\langle n_\uparrow\rangle_0-\langle n_\uparrow\rangle_0\langle n_\downarrow\rangle_0+\delta n_\uparrow\delta n_\downarrow .$$

At $U=0$ the two spins are independent. The first-order response of $n_\uparrow$ to the last term is a correlation function that factorizes and contains $\langle\delta n_\downarrow\rangle_0=0$, so it vanishes. The term linear in $n_\downarrow$ does not act on spin up, and the constant does nothing. What remains is a level shift $U\langle n_\downarrow\rangle_0$. For the same cluster at $kT=0.3$ meV, the exact derivative $dn/dU$ at $U=0$ is $-0.18683$ per meV, and the shift $Un$ reproduces all printed digits. The shift $U(2n-1)$ gives $+0.13040$ per meV: repulsion would fill the site.

### The halved component

There is a related formula that can be right. In a diagram the Hartree loop closes at a single time, where time ordering is undefined. Setting $\theta(0)=1/2$ there yields $\tfrac12(G^>+G^<)=\tfrac12G^K$, and a shift

$$U\,\frac{-iG^K(t,t)}{2}=U\left(n-\tfrac12\right).$$

This belongs to a differently written interaction,

$$U\left(n_\uparrow-\tfrac12\right)\left(n_\downarrow-\tfrac12\right)=Un_\uparrow n_\downarrow-\frac U2(n_\uparrow+n_\downarrow)+\frac U4 ,$$

whose middle term lowers the bare level by $U/2$. The cluster evolved with this interaction had $n_\downarrow=0.2216$ and a shift of $-0.2784$ meV, which is $0.2216-0.5$. For $Un_\uparrow n_\downarrow$, with creation operators to the left, the loop is $G^<$. Either choice works if the bare level is defined to match. The unhalved $-iG^K$ fits neither.

## The occupation with leads attached

In the Hartree approximation each spin sees a level $E$. In the steady state $E$ is constant. Solving the lead equation $i\dot c_k=\omega_kc_k+t_kd$ gives

$$c_k(t)=c_k(0)e^{-i\omega_kt}-it_k\int_0^tds\,e^{-i\omega_k(t-s)}d(s).$$

For lead $\alpha=L,R$ define $\Gamma_\alpha=2\pi\sum_{k\in\alpha}t_k^2\delta(\omega-\omega_k)$ and take it independent of energy (the wide-band limit). Then $\sum_{k\in\alpha}t_k^2e^{-i\omega_k(t-s)}=\Gamma_\alpha\delta(t-s)$. The delta function lies at the end of the integration range and counts half, so

$$\sum_{k\in\alpha}t_kc_k=\xi_\alpha-\frac{i\Gamma_\alpha}{2}d,\qquad \xi_\alpha(t)=\sum_{k\in\alpha}t_kc_k(0)e^{-i\omega_kt}.$$

With $\Gamma=\Gamma_L+\Gamma_R$, the level obeys $i\dot d=(E-i\Gamma/2)d+\xi_L+\xi_R$. Its initial amplitude decays. The remaining part has frequency components $G^R(\omega)\xi(\omega)$, where $G^R=(\omega-E+i\Gamma/2)^{-1}$. Lead $\alpha$ is initially filled according to the Fermi function $f_\alpha$ with potential $\mu_\alpha$, so $\xi_\alpha$ has occupied spectrum $\Gamma_\alpha f_\alpha$. Thus

$$n=\int\frac{d\omega}{2\pi}\frac{\Gamma_Lf_L+\Gamma_Rf_R}{(\omega-E)^2+\Gamma^2/4}=\frac{\Gamma_Ln_L+\Gamma_Rn_R}{\Gamma},$$

$$n_\alpha=\int d\omega\,A(\omega)f_\alpha(\omega),\qquad A(\omega)=\frac{\Gamma/2\pi}{(\omega-E)^2+\Gamma^2/4}.$$

Here $n_\alpha$ is the filling that lead $\alpha$ alone would impose on a level of the same total width.

To evaluate it, write $f_\alpha=\tfrac12-\tfrac12\tanh[(\omega-\mu_\alpha)/2kT]$ and expand, with $\nu_j=(2j+1)\pi kT$,

$$\tanh\frac{\omega-\mu_\alpha}{2kT}=4kT\sum_{j\ge0}\mathrm{Re}\,\frac{1}{\omega-\mu_\alpha+i\nu_j}.$$

Each fraction is analytic in the upper half plane. Closing the contour there, its average over $A$ is its value at $\omega=E+i\Gamma/2$. With $x=E-\mu_\alpha$,

$$n_\alpha=\frac12-2kT\sum_{j\ge0}\frac{x}{x^2+(\nu_j+\Gamma/2)^2}.$$

The digamma function satisfies $\mathrm{Im}\,\psi(z)=\sum_{j\ge0}\mathrm{Im}\,z/|j+z|^2$. For $z=\tfrac12+(\Gamma/2+ix)/(2\pi kT)$ one has $j+z=(\nu_j+\Gamma/2+ix)/(2\pi kT)$, so each term is $2\pi kT\,x/[x^2+(\nu_j+\Gamma/2)^2]$. Therefore

$$n_\alpha=\frac12-\frac1\pi\,\mathrm{Im}\,\psi\!\left(\frac12+\frac{\Gamma/2+i(E-\mu_\alpha)}{2\pi kT}\right).$$

As $T\to0$, $\psi(z)\to\ln z$ and $n_\alpha\to\tfrac12-\tfrac1\pi\arctan[2(E-\mu_\alpha)/\Gamma]$. A level far above $\mu_\alpha$ is empty and one far below is full.

The Keldysh function uses the same ingredients with $f_\alpha$ replaced by occupation minus vacancy, $f_\alpha-(1-f_\alpha)=-\tanh[(\omega-\mu_\alpha)/2kT]$. Its frequency integral gives $-iG^K(t,t)=2n-1$. Integrating over frequency therefore does not turn it into a density.

The current follows from the same equations. The electron flow per spin from lead $\alpha$ into the level is its contribution to $dn/dt$:

$$J_\alpha=2\,\mathrm{Im}\sum_{k\in\alpha}t_k\langle d^\dagger c_k\rangle=2\,\mathrm{Im}\langle d^\dagger\xi_\alpha\rangle-\Gamma_\alpha n .$$

Since $\langle d^\dagger\xi_\alpha\rangle=\int(d\omega/2\pi)\,G^A\Gamma_\alpha f_\alpha$ and $\mathrm{Im}\,G^A=\pi A$, the first term is $\Gamma_\alpha n_\alpha$. Hence $J_\alpha=\Gamma_\alpha(n_\alpha-n)$. Inserting $n$ gives $J_L=(\Gamma_L\Gamma_R/\Gamma)(n_L-n_R)$. With two spins and $\hbar$ restored,

$$I=\frac{2e}{\hbar}\frac{\Gamma_L\Gamma_R}{\Gamma}(n_L-n_R).$$

## Two different self-consistent problems

The correct and the proposed closures are

$$E=\varepsilon+Un(E),\qquad E=\varepsilon+U[2n(E)-1]=(\varepsilon-U)+2Un(E).$$

The second is the correct Hartree equation of another dot, with its level lowered by $U$ and its interaction doubled. Because $n(E)$ falls as $E$ rises, each equation has one spin-symmetric solution for $U>0$. Finding a unique spin-symmetric solution is therefore no evidence for the proposed rule.

For the example take $U=1$ meV, $\varepsilon=0.5$ meV, $\Gamma_L=0.6$ meV, $\Gamma_R=0.4$ meV, a bias of 1 mV ($\mu_{L,R}=\pm0.5$ meV) and $T=1$ K, so that $kT=0.0862$ meV.

**Correct closure.** The solution is $E=0.7617$ meV, where $n_L=0.3551$ and $n_R=0.1216$. Then

$$n=0.6\times0.3551+0.4\times0.1216=0.2617,$$

and $\varepsilon+Un=0.5+0.2617=0.7617$ meV, as required. The shift is $+0.262$ meV, or 3.0 K in temperature units. The flow is $0.24\times(0.3551-0.1216)=0.0560$ meV per spin, which gives $I=27.3$ nA.

**Proposed closure.** The solution is $n=0.4228$, with shift $-0.154$ meV and $E=0.346$ meV. Repulsion has lowered the level. The current is 48.5 nA, which is 78% above the correct Hartree value.

At fixed density the error of the shift is $U(2n-1)-Un=U(n-1)$, here $-0.738$ meV. Self-consistency reduces it to $-0.416$ meV, because the lowered level fills and the larger density pushes it back up. The feedback hides part of the mistake.

The correct solution was also tested by following the Hartree dynamics in time, with explicit lead levels 0.15 meV apart and the dot initially empty. After a time of $15\,\hbar/\text{meV}$ the occupation was 0.2560 for leads extending to $\pm15$ meV and 0.2588 for $\pm30$ meV. Removing the error proportional to the inverse bandwidth gives 0.2617 and 27.3 nA, in agreement with the steady-state formulas.

Moving the bare level, with all else fixed, shows both limits:

| $\varepsilon$ (meV) | correct shift (meV) | proposed shift (meV) |
|---:|---:|---:|
| $-3$ | $+0.924$ | $+0.853$ |
| $0$ | $+0.401$ | $+0.058$ |
| $+1$ | $+0.164$ | $-0.377$ |
| $+3$ | $+0.055$ | $-0.840$ |

For a nearly full level the two rules approach each other, since $U(n-1)\to0$. For a nearly empty level the correct shift tends to zero, while the proposed one tends to $-U$: an electron is attracted by a partner that is absent. A trial calculation on a deep level would show the error only weakly: at $\varepsilon=-3$ meV the shifts differ by 0.07 meV and the currents by about 7%.

## A false magnetic moment

The doubled feedback has a further consequence once the spins may differ. Write $n_\uparrow=F(n_\downarrow)$ and $n_\downarrow=F(n_\uparrow)$, so that solutions are roots of $F(F(x))=x$. With $R=-dn/dE>0$, the slope of $F$ is $-UR$ for the correct rule and $-2UR$ for the proposed one.

If its magnitude exceeds one at the symmetric root, $F(F(x))$ rises above $x$ just beyond that root. Since occupations stay below one, the curve must cross back, which gives a polarized solution; the same happens on the other side. If the magnitude is below one everywhere, there is a single root.

Both $f_\alpha$ and the average over leads only smear the Lorentzian, so $R\le2/(\pi\Gamma)=0.64$ per meV. The correct slope therefore stays below 0.64 in magnitude, and no moment can form in this dot within Hartree theory. The proposed rule allows up to 1.27. At zero bias and $\varepsilon=0$, counting roots at 1 K gives one for the correct rule and three for the proposed one. The outer two have $|n_\uparrow-n_\downarrow|=0.45$. This moment is produced by the wrong density.

## Where the corrected analysis stops

Using the right density does not make Hartree theory accurate. Detach the leads: then $n_\downarrow$ is conserved and $d_\uparrow(t)=e^{-i(\varepsilon+Un_\downarrow)t}d_\uparrow(0)$. As $n_\downarrow$ takes the values 0 and 1,

$$\langle\{d_\uparrow(t),d_\uparrow^\dagger(0)\}\rangle=(1-\langle n_\downarrow\rangle)e^{-i\varepsilon t}+\langle n_\downarrow\rangle e^{-i(\varepsilon+U)t}.$$

There are two lines, at $\varepsilon$ and $\varepsilon+U$. Their mean is $\varepsilon+U\langle n_\downarrow\rangle$, but for partial filling no line lies there. Hartree theory replaces the pair by one line at the mean, which is reasonable when $\Gamma$ is at least comparable with $U$.

The parameters are round values in the rough range of a small gate-defined GaAs dot, where charging energies and orbital spacings are of the order of 1 meV. A width of 1 meV is large: it describes a dot opened strongly to its leads. In a nearly closed dot, with $\Gamma\ll U$, the two lines separate and this treatment fails. For the numbers used here, the neglected effects are estimated as follows:

- Correlation, through the second-order self-energy, changes $n$ by $+0.012$ and the current by $+1.3$ nA, about 5% of the Hartree value.
- A second orbital 3 meV higher, with the same widths, would hold 0.041 electrons per spin. With the same $U$ and no exchange, its charge raises the first level by 0.08 meV before self-consistent readjustment. This is nearly a third of the Hartree shift. This counts the charge only. The orbital also carries current, and if it couples to the same lead channels its amplitude interferes with that of the first. A two-orbital Hartree solution changes the current by $-1.6$ nA without interference, and by about $+3$ or $-10$ nA with it, depending on the relative sign of the couplings. At a spacing of 1 meV the same estimate gives 0.17 meV, about two thirds of the Hartree shift, so a dot with such a spacing needs more than one orbital for quantitative results.
- A band bottom 10 meV below the Fermi level cuts off a tail of the Lorentzian that holds about 0.015 electrons per spin. The total spectral weight stays one, so the removed weight reappears elsewhere, partly at occupied energies. For a band symmetric about the Fermi level, $\pm10$ meV, the self-consistent change of $n$ is $-0.009$. An asymmetric band also moves the level, by about $-(\Gamma/2\pi)\ln(\text{top}/\text{bottom})$, which is $-0.17$ meV for a band from $-10$ to $+30$ meV. The wide-band $\varepsilon$ must be read as already including this shift.

With $\varepsilon$ read in that way, the one-orbital assumption is the weakest of those sized here. For the 3 meV spacing assumed here, its level shift after self-consistent readjustment is 0.04 to 0.06 meV, one tenth to one seventh of the 0.416 meV error caused by the proposed density. Its effect on the current can reach about half of the 21 nA error.

## Requested correction

The Hartree term should read $U[1-iG^K(t,t)]/2$, evaluated for the opposite spin, or equivalently $-iUG^<(t,t)$. If the symmetric interaction is intended instead, the term is $-iUG^K(t,t)/2$, and the bare level must be stated in that convention. The self-consistent solution, the current and any claim of magnetism then have to be recomputed, because the error enters the feedback and cannot be removed by a constant shift of the final level. The numerical output gives the values for both closures.

## Computed values

```
One level: n, -iG^<(t,t), -iG^K(t,t)  (dimensionless)
  0.00  +0.00  -1.00
  0.25  +0.25  -0.50
  0.50  +0.50  +0.00
  1.00  +1.00  +1.00
Exact quenched cluster (eps = 0.2 meV, U = 1.0 meV):
  U n n: n_down = 0.1433, shift = +0.1433 meV, U(-iG^K) = -0.7134 meV
  U(n-1/2)(n-1/2): n_down = 0.2216, shift = -0.2784 meV, U(-iG^K) = -0.5568 meV
Thermal cluster dn/dU at U=0: exact -0.18683, shift Un -0.18683, shift U(2n-1) 0.13040 /meV
Dot: U = 1.0, eps = 0.5, Gamma_L = 0.6, Gamma_R = 0.4 meV
Bias = 1.0 mV, T = 1.0 K, kT = 0.0862 meV
Correct closure: n = 0.2617, -iG^K = -0.4766
  lead fillings n_L = 0.3551, n_R = 0.1216
  shift = +0.2617 meV, level E = 0.7617 meV
  shift / k_B = +3.04 K
  current = 27.28 nA
Faulty closure: n = 0.4228, 2n-1 = -0.1543
  shift = -0.1543 meV, level E = 0.3457 meV
  current = 48.52 nA
Real-time Hartree: half-band 15 meV n = 0.2560, 30 meV n = 0.2588
  extrapolated n = 0.2617, current = 27.28 nA
Sweep: eps, correct n, correct shift, faulty n, faulty shift (meV)
  -3.0  0.9238  +0.9238  0.9264  +0.8528
  -1.0  0.6588  +0.6588  0.7253  +0.4506
  +0.0  0.4006  +0.4006  0.5291  +0.0581
  +1.0  0.1640  +0.1640  0.3114  -0.3773
  +3.0  0.0549  +0.0549  0.0800  -0.8399
Zero bias, eps = 0: 1 correct root, 3 faulty roots; false moment n_up-n_down = 0.451
Neglected effects (estimates):
  low-energy slope check: -0.2153 against -0.2159
  correlation, second order: change of n = +0.0123, of current = +1.26 nA
  next orbital 3 meV higher: n = 0.0410 per spin, back-shift = +0.0820 meV
  band bottom 10 meV below Fermi level: lost occupation = 0.0148
Error of faulty closure: n +0.1612, level -0.4160 meV, current +21.25 nA
```
